**Acoustic sum rule for Born effective charges**

The program tests $\sum_j Z^*_{j,ab}=0$ for a neutral insulating crystal, where $Z^*_{j,ab}=(\Omega/e)\,\partial P_a/\partial u_{j,b}$, $\Omega$ is the cell volume, $\mathbf P$ the polarization at zero macroscopic field and $\mathbf u_j$ the displacement of sublattice $j$. For two interacting electrons on a ring, it asserts that the velocity carried by a moving well, found from a sum over states, equals $N-E''/2$ in units of the well's velocity, with $N=2$ and $E''$ the energy curvature under a momentum shift. For a one-dimensional band it asserts full transport when the band is filled, and the predicted shortfalls for half filling and for a potential fixed in space. A self-consistent three-dimensional model with three ions then gives all 27 tensor components from Berry phases, each ion being displaced separately. The program asserts that every component of the sum is below $10^{-3}$ in magnitude; the largest printed value is $1.3\times10^{-6}$. It also asserts that a rigid shift of 0.01 nm translates the electron density and leaves the total dipole unchanged within stated tolerances. The output lists the shifts of one Born charge with $k$ mesh, cutoff and removal of correlation, and compares the linear and full polarization changes when one ion moves.

## Numerical verification

```python
"""Acoustic sum rule for Born effective charges.

Result under test: in a neutral insulating crystal, sum_j Zstar[j,a,b] = 0,
where Zstar[j,a,b] = (cell volume / e) dP_a / du_(j,b) at zero macroscopic field.
j labels an ion sublattice, a the polarization axis, b the displacement axis.
Rydberg units: hbar = 1, 2m = 1, e^2 = 2; lengths in bohr, energies in Ry.
The electronic current of a rigidly moving lattice is also tested:
electron velocity / lattice velocity = N - E''(twist)/2 for N electrons.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy import fft
from scipy.linalg import eigh
from pyscf.dft import libxc

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
RY_EV = const.physical_constants["Rydberg constant times hc in eV"][0]

# ---------- One-dimensional tests of the current in a moving lattice ----------
LENGTH = 6.0
G_UNIT = 2 * np.pi / LENGTH


def cosine_matrix(coefficient, size):
    """Plane-wave matrix of c exp(igx) + conj(c) exp(-igx)."""
    raising = np.eye(size, k=-1)
    return coefficient * raising + np.conj(coefficient) * raising.T


def shift_derivative(potential, wave_numbers):
    """Derivative of V(x-s) with respect to s, at s = 0."""
    return -1j * (wave_numbers[:, None] - wave_numbers[None, :]) * potential


def carried_velocity(hamiltonian, velocity_diagonal, moving_derivative):
    """Adiabatic electron velocity per unit lattice velocity, sum over states."""
    energy, states = np.linalg.eigh(hamiltonian)
    ground, excited = states[:, 0], states[:, 1:]
    velocity = excited.conj().T @ (velocity_diagonal * ground)
    driving = excited.conj().T @ (moving_derivative @ ground)
    terms = -1j * velocity.conj() * driving / (energy[1:] - energy[0]) ** 2
    return 2 * np.sum(terms).real


def interacting_ring(depth, repulsion=0.3, max_mode=7):
    """Two electrons on a ring: carried velocity and N - E''/2."""
    waves = G_UNIT * np.arange(-max_mode, max_mode + 1)
    size = len(waves)
    one = np.eye(size)
    raising = np.eye(size, k=-1)
    well = cosine_matrix(-depth, size)
    pair = repulsion * (np.kron(raising, raising.T) + np.kron(raising.T, raising))

    def hamiltonian(twist):
        single = np.diag((waves + twist) ** 2) + well
        return np.kron(single, one) + np.kron(one, single) + pair

    slope = shift_derivative(well, waves)
    slope_pair = np.kron(slope, one) + np.kron(one, slope)
    velocity = 2 * (waves[:, None] + waves[None, :]).ravel()
    direct = carried_velocity(hamiltonian(0.0), velocity, slope_pair)
    step = 0.003
    lowest = [np.linalg.eigvalsh(hamiltonian(t))[0] for t in (-step, 0.0, step)]
    curvature = (lowest[0] - 2 * lowest[1] + lowest[2]) / step ** 2
    return direct, 2 - curvature / 2


RING_SHALLOW, RING_DEEP, RING_REPULSION = 0.2, 4.0, 0.3
shallow = interacting_ring(RING_SHALLOW, RING_REPULSION)
deep = interacting_ring(RING_DEEP, RING_REPULSION)
assert abs(shallow[0] - shallow[1]) < 1e-3
assert abs(deep[0] - deep[1]) < 1e-3
assert abs(deep[0] - 2) < 1e-3 and abs(shallow[0] - 2) > 0.05

BAND_MOVING, BAND_PINNED = 0.15, 0.10
band_waves = G_UNIT * np.arange(-8, 9)
band_moving = cosine_matrix(-BAND_MOVING, len(band_waves))
band_fixed = cosine_matrix(-BAND_PINNED * np.exp(-0.5j * np.pi), len(band_waves))


def band_carried(filling, fixed_potential):
    """Mean carried velocity per electron, lowest band filled around k = 0."""
    points = (2 * (np.arange(200) + 0.5) / 200 - 1) * filling * np.pi / LENGTH
    derivative = shift_derivative(band_moving, band_waves)
    return np.mean([carried_velocity(
        np.diag((band_waves + k) ** 2) + band_moving + fixed_potential,
        2 * (band_waves + k), derivative) for k in points])


def band_energy(k):
    return np.linalg.eigvalsh(np.diag((band_waves + k) ** 2) + band_moving)[0]


full_band = band_carried(1.0, 0 * band_fixed)
half_band = band_carried(0.5, 0 * band_fixed)
pinned_band = band_carried(1.0, band_fixed)
k_fermi = 0.5 * np.pi / LENGTH
edge_slope = (band_energy(k_fermi + 1e-4) - band_energy(k_fermi - 1e-4)) / 2e-4
half_expected = 1 - edge_slope / (2 * k_fermi)
# The centre of a filled band follows the phase of the total cosine potential.
pinned_expected = BAND_MOVING ** 2 / (BAND_MOVING ** 2 + BAND_PINNED ** 2)
assert abs(full_band - 1) < 1e-4
assert abs(half_band - half_expected) < 1e-3 and abs(half_band - 1) > 0.1
assert abs(pinned_band - pinned_expected) < 1e-3

# ---------- Three-dimensional self-consistent model crystal ----------
EDGES = np.array([5.5, 6.0, 6.5])
VOLUME = EDGES.prod()
CHARGES = np.array([2.0, 1.0, 1.0])
WIDTHS = np.array([1.8, 0.4, 0.4])
# Short-range core potential: strength * exp(-r^2 / (2 range^2)).
CORE_STRENGTHS = np.array([2.0, -5.0, -5.0])
CORE_RANGES = np.array([1.2, 0.9, 0.9])
POSITIONS = EDGES * np.array([[0.0, 0.0, 0.0],
                              [0.50, 0.45, 0.05],
                              [0.45, 0.05, 0.55]])
OCCUPIED = 2
assert CHARGES.sum() == 2 * OCCUPIED
GRID = 20
SHAPE = (GRID,) * 3
modes = np.rint(fft.fftfreq(GRID, 1 / GRID))
GVEC = np.stack(np.meshgrid(modes, modes, modes, indexing="ij"), -1) * 2 * np.pi / EDGES
G2 = np.sum(GVEC ** 2, axis=-1)
COULOMB = np.zeros(SHAPE)
COULOMB[G2 > 0] = 8 * np.pi / G2[G2 > 0]  # no G = 0 term: zero macroscopic field


def ion_potential(positions):
    """Fourier coefficients of Gaussian-charge attraction plus core potential."""
    total = np.zeros(SHAPE, complex)
    for charge, width, strength, reach, place in zip(
            CHARGES, WIDTHS, CORE_STRENGTHS, CORE_RANGES, positions):
        attraction = -charge * COULOMB * np.exp(-G2 * width ** 2 / 2)
        core = strength * (2 * np.pi) ** 1.5 * reach ** 3 * np.exp(-G2 * reach ** 2 / 2)
        total += (attraction + core) * np.exp(-1j * (GVEC @ place))
    return total / VOLUME


def electron_potential(density, functional):
    """Hartree plus local exchange-correlation potential on the grid, in Ry."""
    hartree = fft.ifftn(COULOMB * fft.fftn(density)).real
    safe = np.maximum(density.ravel(), 1e-12)
    local = libxc.eval_xc(functional, safe, spin=0, deriv=1)[1][0]
    return hartree + 2 * np.asarray(local).reshape(SHAPE)


def make_basis(cutoff, mesh):
    """Plane waves with G^2 < cutoff and an inversion-symmetric k mesh."""
    m = np.arange(-5, 6)
    g = np.stack(np.meshgrid(m, m, m, indexing="ij"), -1).reshape(-1, 3)
    g = g[np.sum((g * 2 * np.pi / EDGES) ** 2, axis=1) < cutoff]
    difference = (g[:, None] - g[None, :]) % GRID
    lookup = {tuple(row): i for i, row in enumerate(g.tolist())}
    neighbours = [[lookup.get(tuple(row), len(g)) for row in (g + unit).tolist()]
                  for unit in np.eye(3, dtype=int)]
    fraction = (np.arange(mesh) - (mesh - 1) / 2) / mesh
    k = np.stack(np.meshgrid(fraction, fraction, fraction, indexing="ij"), -1)
    k = k.reshape(-1, 3)
    half = (len(k) + 1) // 2
    weights = np.full(half, 2.0 / len(k))
    if len(k) % 2:
        weights[-1] = 1.0 / len(k)
    kinetic = np.sum(((k[:half, None] + g[None]) * 2 * np.pi / EDGES) ** 2, axis=-1)
    return SimpleNamespace(
        size=len(g), mesh=mesh, count=len(k), half=half, weights=weights,
        kinetic=kinetic, neighbours=np.array(neighbours),
        flat=np.ravel_multi_index((g % GRID).T, SHAPE),
        difference=(difference[..., 0] * GRID + difference[..., 1]) * GRID
        + difference[..., 2])


def berry_strings(half_states, basis):
    """Gauge-invariant overlap products along each reciprocal axis."""
    # Time reversal: c(-k, -G) = conj(c(k, G)); both lists reverse under inversion.
    partner = half_states[:basis.count - basis.half][::-1, ::-1].conj()
    states = np.concatenate([half_states, partner])
    n = basis.mesh
    states = states.reshape(n, n, n, basis.size, OCCUPIED)
    result = []
    for axis in range(3):
        line = np.moveaxis(states, axis, 0).reshape(n, n * n, basis.size, OCCUPIED)
        padded = np.concatenate([line[0], np.zeros((n * n, 1, OCCUPIED))], axis=1)
        closing = padded[:, basis.neighbours[axis]]
        product = np.ones(n * n, complex)
        for i in range(n):
            following = line[i + 1] if i + 1 < n else closing
            overlap = line[i].conj().transpose(0, 2, 1) @ following
            product *= np.linalg.det(overlap)
        result.append(product)
    return np.array(result)


def solve(positions, basis, start, functional="lda,vwn"):
    """Self-consistent ground state with Anderson mixing of the potential."""
    ions = ion_potential(positions)
    potential = start.copy()
    inputs, residuals = [], []
    states = np.empty((basis.half, basis.size, OCCUPIED), complex)
    energies = np.empty((basis.half, OCCUPIED + 1))
    diagonal = np.arange(basis.size)
    for _ in range(80):
        coefficients = ions + fft.fftn(potential) / potential.size
        matrix = coefficients.ravel()[basis.difference]
        for i in range(basis.half):
            hamiltonian = matrix.copy()
            hamiltonian[diagonal, diagonal] += basis.kinetic[i]
            energies[i], vectors = eigh(hamiltonian, subset_by_index=[0, OCCUPIED],
                                        overwrite_a=True, check_finite=False)
            states[i] = vectors[:, :OCCUPIED]
        waves = np.zeros((basis.half, OCCUPIED, GRID ** 3), complex)
        waves[:, :, basis.flat] = states.transpose(0, 2, 1)
        waves = fft.ifftn(waves.reshape((basis.half, OCCUPIED) + SHAPE),
                          axes=(2, 3, 4)) * GRID ** 3
        squared = np.sum(waves.real ** 2 + waves.imag ** 2, axis=1)
        density = 2 / VOLUME * np.tensordot(basis.weights, squared, axes=1)
        residual = (electron_potential(density, functional) - potential).ravel()
        if np.max(np.abs(residual)) < 1e-7:
            break
        inputs = (inputs + [potential.ravel()])[-7:]
        residuals = (residuals + [residual])[-7:]
        new = inputs[-1] + 0.6 * residual
        if len(inputs) > 1:
            d_input = np.diff(np.array(inputs), axis=0)
            d_residual = np.diff(np.array(residuals), axis=0)
            gamma = np.linalg.lstsq(d_residual.T, residual, rcond=None)[0]
            new = new - (d_input + 0.6 * d_residual).T @ gamma
        potential = new.reshape(SHAPE)
    else:
        raise RuntimeError("self-consistency not reached")
    gap = energies[:, OCCUPIED].min() - energies[:, OCCUPIED - 1].max()
    return SimpleNamespace(potential=potential, density=density, gap=gap,
                           strings=berry_strings(states, basis))


def electron_dipole_change(new, old):
    """Change of electronic dipole per cell, in e bohr, from Berry phases."""
    phase = np.angle(new.strings * old.strings.conj()).mean(axis=1)
    return 2 * EDGES * phase / (2 * np.pi)


STEP = 0.03


def born_column(ion, axis, basis, start, functional="lda,vwn"):
    """Zstar[ion, :, axis] by central difference of the total dipole."""
    move = np.zeros((3, 3))
    move[ion, axis] = STEP
    plus = solve(POSITIONS + move, basis, start, functional)
    minus = solve(POSITIONS - move, basis, start, functional)
    column = electron_dipole_change(plus, minus) / (2 * STEP)
    column[axis] += CHARGES[ion]
    return column


CUTOFF, MESH = 9.0, 3
FINE_CUTOFF, FINE_MESH = 13.0, 4
basis = make_basis(CUTOFF, MESH)
guess_g = sum(2 * np.exp(-G2 * 1.2 ** 2 / 2 - 1j * (GVEC @ p)) for p in POSITIONS[1:])
guess = fft.ifftn(guess_g).real * GRID ** 3 / VOLUME
ground = solve(POSITIONS, basis, electron_potential(guess, "lda,vwn"))
assert ground.gap > 0.02, f"gap on the k mesh is {ground.gap:.4f} Ry"
electron_count = ground.density.mean() * VOLUME
assert abs(electron_count - CHARGES.sum()) < 1e-8

born = np.zeros((3, 3, 3))
for ion in range(3):
    for axis in range(3):
        born[ion, :, axis] = born_column(ion, axis, basis, ground.potential)
born_sum = born.sum(axis=0)
# Finite displacement and the exchange-correlation grid limit the accuracy.
assert np.max(np.abs(born_sum)) < 1e-3, f"Born charge sum {born_sum}"
assert np.max(np.abs(born), axis=(1, 2)).min() > 0.3

# All ions moved together along z, then only the +2 ion.
SHIFT_NM = 0.01
shift = SHIFT_NM / BOHR_NM
along_z = np.array([0.0, 0.0, shift])
rigid = solve(POSITIONS + along_z, basis, ground.potential)
rigid_electrons = electron_dipole_change(rigid, ground)
rigid_ions = CHARGES.sum() * along_z
assert np.max(np.abs(rigid_electrons + rigid_ions)) < 1e-3
translated = fft.ifftn(fft.fftn(ground.density) * np.exp(-1j * (GVEC @ along_z))).real
density_error = np.max(np.abs(rigid.density - translated)) / ground.density.max()
assert density_error < 1e-3

single_positions = POSITIONS.copy()
single_positions[0] += along_z
single = solve(single_positions, basis, ground.potential)
single_dipole = electron_dipole_change(single, ground) + CHARGES[0] * along_z
TO_UC_CM2 = const.e / (BOHR_NM * 1e-9) ** 2 * 100
polar_full = single_dipole[2] / VOLUME * TO_UC_CM2
polar_linear = born[0, 2, 2] * shift / VOLUME * TO_UC_CM2
polar_rigid = (rigid_electrons + rigid_ions)[2] / VOLUME * TO_UC_CM2
assert abs(polar_full - polar_linear) < 0.2 * abs(polar_linear)

reference = born[0, 2, 2]
mesh_shift = born_column(0, 2, make_basis(CUTOFF, FINE_MESH),
                         ground.potential)[2] - reference
cutoff_shift = born_column(0, 2, make_basis(FINE_CUTOFF, MESH),
                           ground.potential)[2] - reference
exchange_shift = born_column(0, 2, basis, ground.potential, "lda,")[2] - reference
assert abs(mesh_shift) < 0.2 and abs(cutoff_shift) < 0.2

# ---------- Report ----------
print(f"Ring length and 1D lattice period: {LENGTH:.1f} bohr")
print(f"Ring coefficients, shallow/deep/repulsion: {RING_SHALLOW} / {RING_DEEP}"
      f" / {RING_REPULSION} Ry")
print(f"Shallow ring, carried velocity (2 electrons): {shallow[0]:.5f} v")
print(f"Shallow ring, from energy curvature: {shallow[1]:.5f} v")
print(f"Deep ring, carried velocity (2 electrons): {deep[0]:.5f} v")
print(f"Deep ring, from energy curvature: {deep[1]:.5f} v")
print(f"1D band coefficients, moving/pinned: {BAND_MOVING:.2f} / {BAND_PINNED:.2f} Ry")
print(f"Full band, carried velocity per electron: {full_band:.5f} v")
print(f"Half band, carried velocity per electron: {half_band:.5f} v")
print(f"Half band, from slope at band filling edge: {half_expected:.5f} v")
print(f"Full band with pinned potential: {pinned_band:.5f} v")
print(f"Pinned case, from phase of total potential: {pinned_expected:.5f} v")
print("Cell edges (bohr):", " ".join(f"{x:.2f}" for x in EDGES))
print(f"Cell volume: {VOLUME:.2f} bohr^3 = {VOLUME * BOHR_NM ** 3:.5f} nm^3")
for j in range(3):
    place = " ".join(f"{x:.2f}" for x in POSITIONS[j] / EDGES)
    print(f"Ion {j + 1}: charge {CHARGES[j]:+.0f} e, width {WIDTHS[j]:.1f} bohr,"
          f" fractional position {place}")
    print(f"Ion {j + 1}: core potential {CORE_STRENGTHS[j]:+.1f} Ry,"
          f" range {CORE_RANGES[j]:.1f} bohr")
print(f"Electrons per cell: {electron_count:.6f}")
print(f"Plane-wave cutoff: {CUTOFF:.1f} Ry, plane waves: {basis.size}")
print(f"k mesh: {MESH} x {MESH} x {MESH}; displacement step: {STEP:.2f} bohr")
print(f"Gap on the k mesh: {ground.gap:.4f} Ry = {ground.gap * RY_EV:.3f} eV")
print("Born tensors in e; rows: polarization x,y,z; columns: displacement x,y,z")
for j in range(3):
    for a in range(3):
        print(f"Ion {j + 1}, row {'xyz'[a]}:", " ".join(f"{x:+.4f}" for x in born[j, a]))
for a in range(3):
    print(f"Sum, row {'xyz'[a]} (e):", " ".join(f"{x:+.6f}" for x in born_sum[a]))
print(f"Largest absolute entry of the sum: {np.max(np.abs(born_sum)):.2e} e")
print(f"Test shift along z: {SHIFT_NM:.3f} nm = {shift:.5f} bohr")
print(f"Rigid shift, ionic dipole change z: {rigid_ions[2]:+.6f} e bohr")
print(f"Rigid shift, electronic dipole change z: {rigid_electrons[2]:+.6f} e bohr")
print(f"Rigid shift, polarization change z: {polar_rigid:+.5f} uC/cm2")
print(f"Rigid shift, density mismatch / peak density: {density_error:.2e}")
print(f"Ion 1 alone, polarization change z, full: {polar_full:+.4f} uC/cm2")
print(f"Ion 1 alone, polarization change z, linear: {polar_linear:+.4f} uC/cm2")
print(f"Ion 1 alone, full minus linear: {polar_full - polar_linear:+.4f} uC/cm2")
print(f"Ion 1 zz charge shift, k mesh {MESH} to {FINE_MESH}: {mesh_shift:+.4f} e")
print(f"Ion 1 zz charge shift, cutoff {CUTOFF:.0f} to {FINE_CUTOFF:.0f} Ry:"
      f" {cutoff_shift:+.4f} e")
print(f"Ion 1 zz charge shift, correlation removed: {exchange_shift:+.4f} e")
print("all good")
```

It prints:

```
Ring length and 1D lattice period: 6.0 bohr
Ring coefficients, shallow/deep/repulsion: 0.2 / 4.0 / 0.3 Ry
Shallow ring, carried velocity (2 electrons): 0.16936 v
Shallow ring, from energy curvature: 0.16936 v
Deep ring, carried velocity (2 electrons): 1.99968 v
Deep ring, from energy curvature: 1.99968 v
1D band coefficients, moving/pinned: 0.15 / 0.10 Ry
Full band, carried velocity per electron: 1.00000 v
Half band, carried velocity per electron: 0.21048 v
Half band, from slope at band filling edge: 0.21049 v
Full band with pinned potential: 0.69231 v
Pinned case, from phase of total potential: 0.69231 v
Cell edges (bohr): 5.50 6.00 6.50
Cell volume: 214.50 bohr^3 = 0.03179 nm^3
Ion 1: charge +2 e, width 1.8 bohr, fractional position 0.00 0.00 0.00
Ion 1: core potential +2.0 Ry, range 1.2 bohr
Ion 2: charge +1 e, width 0.4 bohr, fractional position 0.50 0.45 0.05
Ion 2: core potential -5.0 Ry, range 0.9 bohr
Ion 3: charge +1 e, width 0.4 bohr, fractional position 0.45 0.05 0.55
Ion 3: core potential -5.0 Ry, range 0.9 bohr
Electrons per cell: 4.000000
Plane-wave cutoff: 9.0 Ry, plane waves: 91
k mesh: 3 x 3 x 3; displacement step: 0.03 bohr
Gap on the k mesh: 1.4200 Ry = 19.320 eV
Born tensors in e; rows: polarization x,y,z; columns: displacement x,y,z
Ion 1, row x: +1.9039 -0.0020 +0.0090
Ion 1, row y: -0.0024 +1.9308 +0.0001
Ion 1, row z: +0.0096 -0.0004 +1.9446
Ion 2, row x: -0.9411 -0.0001 -0.0004
Ion 2, row y: -0.0001 -0.9411 +0.0030
Ion 2, row z: -0.0002 +0.0032 -0.9781
Ion 3, row x: -0.9627 +0.0021 -0.0086
Ion 3, row y: +0.0025 -0.9897 -0.0030
Ion 3, row z: -0.0094 -0.0028 -0.9665
Sum, row x (e): +0.000000 -0.000000 +0.000000
Sum, row y (e): -0.000000 -0.000001 -0.000000
Sum, row z (e): +0.000000 +0.000000 -0.000001
Largest absolute entry of the sum: 1.29e-06 e
Test shift along z: 0.010 nm = 0.18897 bohr
Rigid shift, ionic dipole change z: +0.755890 e bohr
Rigid shift, electronic dipole change z: -0.755890 e bohr
Rigid shift, polarization change z: -0.00000 uC/cm2
Rigid shift, density mismatch / peak density: 2.96e-08
Ion 1 alone, polarization change z, full: +9.8064 uC/cm2
Ion 1 alone, polarization change z, linear: +9.8021 uC/cm2
Ion 1 alone, full minus linear: +0.0042 uC/cm2
Ion 1 zz charge shift, k mesh 3 to 4: -0.0003 e
Ion 1 zz charge shift, cutoff 9 to 13 Ry: +0.0028 e
Ion 1 zz charge shift, correlation removed: -0.0009 e
all good
```
